# Gap equation and phonon kernels in superconducting density functional theory: verification in Python

```python
# Superconducting DFT. Under test:
# (a) KS-BdG: h u + D v = E u, D* u - h v = E v for H = h psi+psi - (D* psi_up psi_dn + h.c.),
#     with density n, pair density chi = <psi_up psi_dn> and grand potential Omega;
# (b) decoupling: E = sqrt(xi^2+|D|^2), diagonal chi = D tanh(bE/2)/(2E), error of both second order
#     in D12; the interband chi_12, which decoupling drops, is first order in D12;
# (c) gap equation D_i = -Z_i D_i - 1/2 sum_j K_ij tanh(bE_j/2)/E_j D_j, kernels to order g^2:
#     K = -4 g^2 A/(tanh tanh), Z = 2 g^2 (dL/dx - A/x)/tanh(bx/2), A = (L(x,y)-L(x,-y))/2,
#     L = T^2 sum sum [2 Om/((w-w')^2+Om^2)] / ((iw-x)(iw'-y)).
# xi level from mu, b = 1/kT, Om phonon energy, g coupling, a(x) = tanh(bx/2)/(2x),
# lam = 2 N0 g^2/Om, muC = N0*W_C, W half bandwidth. Toy models use an arbitrary energy unit e0.
import numpy as np
from scipy.constants import hbar, k as kB, e as qe
from scipy.optimize import brentq
from scipy.special import expit

def fermion_ops(n):
    a = np.array([[0., 1.], [0., 0.]]); z = np.diag([1., -1.]); ops = []
    for j in range(n):
        m = np.eye(1)
        for l in range(n):
            m = np.kron(m, z if l < j else (a if l == j else np.eye(2)))
        ops.append(m)
    return ops

def thermal(H, T):
    e, V = np.linalg.eigh(H); w = np.exp(-(e - e[0]) / T)
    return e[0] - T * np.log(w.sum()), (V * (w / w.sum())) @ V.conj().T

avg = lambda rho, op: np.sum(rho.T * op)
fermi = lambda x, b: expit(-b * x)
afun = lambda x, b: np.tanh(b * x / 2) / (2 * x)

def bdg(h, D, T):
    n = len(h); e, V = np.linalg.eigh(np.block([[h, D], [D.conj().T, -h]]))
    E, u, v = e[n:], V[:n, n:], V[n:, n:]
    f, t = fermi(E, 1 / T), np.tanh(E / (2 * T))
    Om = np.trace(h) - 2 * T * np.sum(np.log(2 * np.cosh(E / (2 * T))))
    dens = 2 * (abs(u)**2 @ f + abs(v)**2 @ (1 - f))
    chi = 0.5 * ((u * t) @ v.conj().T + (v.conj() * t) @ u.T)
    return E, Om, dens, chi

# ---- BdG against the many-body trace, 3 sites
rng = np.random.default_rng(1); T = 0.4
h = rng.normal(size=(3, 3)); h = (h + h.T) / 2
D = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3)); D = 0.3 * (D + D.T)
c = fermion_ops(6); up, dn = c[:3], c[3:]
P = sum(D[r, s].conj() * up[r] @ dn[s] for r in range(3) for s in range(3))
H = sum(h[r, s] * (up[r].T @ up[s] + dn[r].T @ dn[s]) for r in range(3) for s in range(3))
OmF, rho = thermal(H - P - P.conj().T, T)
nF = np.array([avg(rho, up[r].T @ up[r] + dn[r].T @ dn[r]).real for r in range(3)])
chiF = np.array([[avg(rho, up[r] @ dn[s]) for s in range(3)] for r in range(3)])
E, Om, dens, chi = bdg(h, D, T)
dev = max(abs(Om - OmF), abs(dens - nF).max(), abs(chi - chiF).max())
assert dev < 1e-11
eps = 1e-5; S = np.zeros((3, 3)); S[0, 1] = S[1, 0] = eps
dO = lambda dh, dD: (bdg(h + dh, D + dD, T)[1] - bdg(h - dh, D - dD, T)[1]) / (2 * eps)
assert abs(-0.5 * (dO(0 * S, S) + 1j * dO(0 * S, 1j * S)) - chiF[0, 1] - chiF[1, 0]) < 1e-8
assert abs(dO(np.diag([0, 0, eps]), 0 * S) - nF[2]) < 1e-8
print(f"3 sites, kT = {T} e0: Omega Fock = {OmF:.8f} e0, BdG = {Om:.8f} e0")
print(f"max deviation Fock vs BdG (Omega, n, chi) = {dev:.1e}")

# ---- decoupling on a two-band ring
Lc = 6; T = 0.02; h = np.zeros((12, 12)); D0 = np.zeros((12, 12), complex)
for j in range(Lc):
    A_, B_, A2 = 2 * j, 2 * j + 1, (2 * j + 2) % 12
    h[A_, A_], h[B_, B_] = -1.5 + 1.9, 1.5 + 1.9
    h[A_, B_] = h[B_, A_] = -1.0; h[B_, A2] = h[A2, B_] = -0.6
    D0[A_, A_], D0[B_, B_] = 0.05, 0.02 * np.exp(0.7j); D0[A_, B_] = D0[B_, A_] = 0.01
phi = []; xi = []
for m in range(Lc):
    U = np.kron(np.exp(2j * np.pi * m * np.arange(Lc) / Lc)[:, None] / np.sqrt(Lc), np.eye(2))
    e, V = np.linalg.eigh(U.conj().T @ h @ U); phi.append(U @ V); xi += list(e)
phi = np.hstack(phi); xi = np.array(xi)

def ring(s):
    Dm = phi.conj().T @ (s * D0) @ phi; d = np.diag(Dm)
    assert abs(Dm * (1 - np.kron(np.eye(Lc), np.ones((2, 2))))).max() < 1e-13
    assert abs(d.reshape(Lc, 2) - d.reshape(Lc, 2)[(-np.arange(Lc)) % Lc]).max() < 1e-13
    Ed = np.sqrt(xi**2 + abs(d)**2)
    u = np.sqrt((1 + xi / Ed) / 2); v = np.sqrt((1 - xi / Ed) / 2) * np.exp(-1j * np.angle(d))
    i = np.arange(12); j = i ^ 1; d12, d21c = Dm[i, j], Dm[j, i].conj()
    dE = abs(u * d12 * v[j] + v.conj() * d21c * u[j])**2 / (Ed - Ed[j]) \
        + abs(u * d12 * u[j] - v.conj() * d21c * v[j].conj())**2 / (Ed + Ed[j])
    Ef, _, _, ch = bdg(h, s * D0, T)
    dchi = abs(np.diag(phi.conj().T @ ch @ phi) - d * afun(Ed, 1 / T)).max()
    return abs(Ef - np.sort(Ed)).max(), abs(Ef - np.sort(Ed + dE)).max(), dchi, abs(d12).max()
r1, r2 = ring(1.0), ring(0.5); pw = np.log2(r1[0] / r2[0])
assert r1[1] < 0.01 * r1[0] and abs(pw - 2) < 0.1 and r1[2] < 1e-3
print(f"ring: min interband distance = {(xi[1::2]-xi[::2]).min():.3f} e0, max|D12| = {r1[3]:.4f} e0")
print(f"ring: decoupling error of E = {r1[0]:.2e} e0, power of D = {pw:.3f}")
print(f"ring: error after second order = {r1[1]:.1e} e0, error of diagonal chi = {r1[2]:.1e}")
Dd = np.array([[0.05, 0.03], [0.03, 0.01j]]); Ex = bdg(0.02 * np.eye(2), Dd, T)[0]
En = np.sort(np.sqrt(0.02**2 + abs(np.diag(Dd))**2))
assert np.allclose(Ex, np.sort(np.sqrt(0.02**2 + np.linalg.svd(Dd)[1]**2)), atol=1e-13)
assert abs(En / Ex - 1).max() > 0.1
print("degenerate pair: xi = 0.02, D11 = 0.05, D22 = 0.01i, D12 = 0.03 e0")
print(f"  E exact = {Ex[0]:.4f}, {Ex[1]:.4f} e0; decoupled = {En[0]:.4f}, {En[1]:.4f} e0")

# ---- closed-form kernels
def quot(x, p, b):
    d = x - p; small = abs(b * d) < 1e-3; ds = np.where(small, 1.0, d)
    fx = fermi(x, b); Q = (fx - fermi(p, b)) / ds; dQ = (-b * fx * (1 - fx) - Q) / ds
    f = fermi((x + p) / 2, b); q = f * (1 - f); f3 = -b**3 * q * (1 - 6 * q)
    return (np.where(small, -b * q + f3 * d**2 / 24, Q),
            np.where(small, b**2 * q * (1 - 2 * f) / 2 + f3 * d / 12, dQ))
def LdL(x, y, Om, b):
    n = np.exp(-b * Om) / (-np.expm1(-b * Om)); fy = fermi(y, b)
    p, m = quot(x, y + Om, b), quot(x, y - Om, b)
    return (n + 1 - fy) * p[0] + (n + fy) * m[0], (n + 1 - fy) * p[1] + (n + fy) * m[1]
Aodd = lambda x, y, Om, b: (LdL(x, y, Om, b)[0] - LdL(x, -y, Om, b)[0]) / 2
Kker = lambda x, y, Om, b: -4 * Aodd(x, y, Om, b) / (np.tanh(b * x / 2) * np.tanh(b * y / 2))
Zker = lambda x, y, Om, b: 2 * (LdL(x, y, Om, b)[1] - Aodd(x, y, Om, b) / x) / np.tanh(b * x / 2)

xi = np.array([0.4, -0.9]); Om, T = 1.1, 0.5; b = 1 / T
Kf = float(Kker(xi[0], xi[1], Om, b)); Zf = Zker(xi, xi[::-1], Om, b); a = afun(xi, b)
w = np.pi * T * (2 * np.arange(-600, 600) + 1); Dp = 2 * Om / ((w[:, None] - w)**2 + Om**2)
g1, g2 = 1 / (w**2 + xi[0]**2), 1 / (w**2 + xi[1]**2)
assert abs(-T**2 * g1 @ Dp @ g2 / (a[0] * a[1]) / Kf - 1) < 1e-6
Zm = 2 * T**2 / a[0] * ((w * g1**2) @ Dp @ (w * g2) - xi[0] * xi[1] * g1**2 @ Dp @ g2)
assert abs(Zm / Zf[0] - 1) < 1e-6

# ---- exact diagonalization: two pair levels and one boson, Kohn-Sham inversion
c = fermion_ops(4); nb = 15; Ib = np.eye(nb); bo = np.diag(np.sqrt(np.arange(1., nb)), 1)
pair = [c[0] @ c[1], c[2] @ c[3]]; num = [c[0].T @ c[0] + c[1].T @ c[1], c[2].T @ c[2] + c[3].T @ c[3]]
hop = c[0].T @ c[2] + c[1].T @ c[3]; hop = hop + hop.T
def exact(g, Dx, Wc=0.0):
    Hf = sum(xi[i] * num[i] - Dx[i] * (pair[i] + pair[i].T) for i in range(2))
    Hf = Hf + Wc * (pair[0].T @ pair[1] + pair[1].T @ pair[0])
    Og, r = thermal(np.kron(Hf, Ib) + Om * np.kron(np.eye(16), bo.T @ bo) + g * np.kron(hop, bo + bo.T), T)
    return Og, np.array([avg(r, np.kron(p, Ib)) for p in pair]), avg(r, np.kron(num[0] + num[1], Ib))
def invert(ch, x):
    d = ch / afun(x, b)
    for _ in range(40):
        d = ch / afun(np.sqrt(x**2 + d**2), b)
    return d
def dxc(g, Dx, Wc=0.0, fixN=False):
    Dx = np.array(Dx); _, ch, N = exact(g, Dx, Wc); v = 0.0
    if fixN:
        miss = lambda s: np.sum(1 - 2 * (xi + s) * afun(np.hypot(xi + s, invert(ch, xi + s)), b)) - N
        v = brentq(miss, -0.1, 0.1, xtol=1e-15)
    return np.append(invert(ch, xi + v) - Dx, v)
rich = lambda fun, g=0.02: (4 * fun(g) / g**2 - fun(2 * g) / (4 * g**2)) / 3
Dx = np.array([0.5, 0.3]); E1, E2 = np.hypot(xi, Dx)
Phi = float(LdL(E1, E2, Om, b)[0] + LdL(E1, -E2, Om, b)[0]
            + 2 * (xi[0] * xi[1] - Dx[0] * Dx[1]) * Aodd(E1, E2, Om, b) / (E1 * E2))
PhiE = rich(lambda g: exact(g, Dx)[0] - exact(0, Dx)[0])
assert abs(PhiE / Phi - 1) < 1e-4
d0 = 1e-3   # tolerance 1e-4 covers the (d0/kT)^2 and g^4 remainders
x1, x2 = rich(lambda g: dxc(g, [d0, 0])), rich(lambda g: dxc(g, [0, d0]))
ZE = -np.array([x1[0], x2[1]]) / d0; KE = -np.array([x1[1] / a[0], x2[0] / a[1]]) / d0
assert abs(ZE - Zf).max() < 1e-4 * abs(Zf).max() and abs(KE / Kf - 1).max() < 1e-4
fx = fermi(xi, b); vxc = np.sum(LdL(xi, xi[::-1], Om, b)[1]) / np.sum(-b * fx * (1 - fx))
ZN = Zf[0] + vxc * (b / np.sinh(b * xi[0]) - 1 / xi[0]); xN = rich(lambda g: dxc(g, [d0, 0], fixN=True))
assert abs(xN[2] - vxc) < 1e-4 and abs(-xN[0] / d0 - ZN) < 1e-4
xs = np.array([0.4, -0.4]); assert abs(np.sum(LdL(xs, xs[::-1], Om, b)[1])) < 1e-12
xW = (dxc(0, [d0, 0], 1e-3) - dxc(0, [d0, 0], -1e-3)) / 2e-3
assert abs(-xW[1] / (a[0] * d0) - 1) < 1e-4 and abs(xW[0]) < 1e-4 * d0
def linerr(s):
    d = s * np.array([1.0, 0.6])
    part = -Zf * d - Kf * (afun(np.hypot(xi, d), b) * d)[::-1]
    return np.linalg.norm(rich(lambda g: dxc(g, d))[:2] - part)
pw3 = np.log2(linerr(0.04) / linerr(0.02)); assert abs(pw3 - 3) < 0.15
print(f"two levels: xi = {xi[0]}, {xi[1]} e0, Om = {Om} e0, kT = {T} e0")
print(f"Phi/g^2 at D = {Dx[0]}, {Dx[1]} e0: formula {Phi:.6f}, exact {PhiE:.6f} 1/e0")
print(f"K/g^2: formula {Kf:.6f}, exact {KE[0]:.6f} 1/e0")
print(f"Z1/g^2: formula {Zf[0]:.6f}, exact {ZE[0]:.6f} 1/e0^2")
print(f"Z2/g^2: formula {Zf[1]:.6f}, exact {ZE[1]:.6f} 1/e0^2")
print(f"fixed N, vxc/g^2: formula {vxc:.6f}, exact {xN[2]:.6f} 1/e0")
print(f"fixed N, Z1/g^2: formula {ZN:.6f}, exact {-xN[0]/d0:.6f} 1/e0^2")
print(f"static pair scattering, exact K/W = {-xW[1]/(a[0]*d0):.6f}")
print(f"power of D in the partial-linearization error = {pw3:.3f}")

# ---- worked example; internal energy unit hbar*Omega
omega, lam, muC, WJ = 4.0e13, 0.8, 0.2, 1.0e-18
E0 = hbar * omega; W = WJ / E0
def grid(T, n):
    s, ws = np.polynomial.legendre.leggauss(n); sm = np.arcsinh(W / (np.pi * T)); s = (s + 1) * sm / 2
    return np.pi * T * np.sinh(s), ws * sm / 2 * np.pi * T * np.cosh(s)
Zband = lambda x, y, wy, b: lam / np.tanh(b * x / 2) * (
    (LdL(x[:, None], y, 1.0, b)[1] + LdL(x[:, None], -y, 1.0, b)[1]) @ wy)
kph = lambda x, y, b: lam / 2 * Kker(x[:, None], y, 1.0, b)
def top(T, mu, useZ=1, n=120):
    y, wy = grid(T, n); s = np.sqrt(2 * wy * afun(y, 1 / T) / (1 + useZ * Zband(y, y, wy, 1 / T)))
    M = -s[:, None] * (kph(y, y, 1 / T) + mu) * s
    return np.linalg.eigvalsh((M + M.T) / 2)[-1] - 1
def gap(T):
    y, wy = grid(T, 120); b = 1 / T
    M = -(kph(y, y, b) + muC) * (2 * wy) / (1 + Zband(y, y, wy, b))[:, None]; d = 0.05 / (1 + y)
    for _ in range(60000):
        dn_ = 0.5 * d + 0.5 * M @ (afun(np.hypot(y, d), b) * d); ch = abs(dn_ - d).max(); d = dn_
        if ch < 1e-13: break
    assert ch < 1e-13
    src = 2 * wy * afun(np.hypot(y, d), b) * d
    return lambda x: -(kph(x, y, b) + muC) @ src / (1 + Zband(x, y, wy, b))
def eliash(T, n=400):
    l = lam / (1 + (2 * np.pi * T * np.arange(2 * n))**2); i = np.arange(n)
    wt = np.pi * T * (2 * i + 1 + 2 * np.cumsum(l)[:n] - lam)
    M = np.pi * T * (l[abs(i[:, None] - i)] + l[i[:, None] + i + 1]) / np.sqrt(np.outer(wt, wt))
    return np.linalg.eigvalsh(M)[-1] - 1
Tl = 1e-4; y, wy = grid(Tl, 160); Zl = Zband(np.array([0.01 * Tl, 0.05]), y, wy, 1 / Tl)
assert abs(Zl[0] / (2 * lam) - 1) < 0.01      # corrections of order Om/W and kT/Om
assert abs(Zl[1] / (lam * (1 / 1.05 - 1 / (1.05 + W))) - 1) < 1e-4
assert abs(kph(np.array([0.05]), np.array([0.3]), 1 / Tl)[0, 0] / (-lam / 1.35) - 1) < 1e-6
Tc = brentq(top, 0.002, 1.0, args=(muC,), xtol=1e-11)
assert abs(top(Tc, muC, 1, 180)) < 1e-6
Tc0 = brentq(top, 0.002, 1.0, args=(0.0,)); TcZ = brentq(top, 0.002, 1.0, args=(muC, 0))
TcE = brentq(eliash, 0.01, 0.5)
assert Tc < Tc0 < TcE and Tc < TcZ
wo = np.pi * Tc * (2 * np.arange(600) + 1); wi = np.pi * Tc * (2 * np.arange(-4000, 4000) + 1)
ph = Tc * (2 / ((wo[:, None] - wi)**2 + 1)) @ (2 * np.arctan(W / wi))
ZM = lam / afun(Tc, 1 / Tc) * 2 * Tc * np.sum(wo * ph / (wo**2 + Tc**2)**2)
y, wy = grid(Tc, 120); assert abs(ZM / Zband(np.array([Tc]), y, wy, 1 / Tc)[0] - 1) < 1e-4
xp = np.array([0.1]); s99, s98 = gap(0.99 * Tc)(xp)[0]**2, gap(0.98 * Tc)(xp)[0]**2
Text = 0.99 + 0.01 * s99 / (s98 - s99)
assert abs(Text - 1) < 2e-3 and abs(gap(1.05 * Tc)(xp)[0]) < 1e-8
Th = Tc / 2; G = gap(Th); y, wy = grid(Th, 120); xs = np.array([0.01 * Th, 0.1, 1.0, 10.0, W])
Ds, Zs, ks = G(xs), Zband(xs, y, wy, 1 / Th), kph(xs, xs[:1], 1 / Th)[:, 0]
assert Ds[1] > 0 > Ds[-1]
x0 = brentq(lambda x: G(np.array([x]))[0], 0.1, W); th = E0 / kB
print(f"example: Omega = {omega:.1e} rad/s, lambda = {lam}, muC = {muC}, W = {WJ:.1e} J")
print(f"hbar*Omega = {E0:.4e} J, hbar*Omega/kB = {th:.2f} K, W/(hbar*Omega) = {W:.1f}")
print(f"N0*g^2 = {lam*E0/2:.4e} J")
print(f"kT = {Tl:.0e} hbar*Omega: Z(xi->0)/lambda = {Zl[0]/lam:.4f}")
print(f"kT = {Tl:.0e} hbar*Omega: Z(0.05 hbar*Omega)/lambda = {Zl[1]/lam:.4f}")
print(f"Tc = {Tc*th:.3f} K, kB*Tc = {Tc*E0:.4e} J")
print(f"Tc from closing of the nonlinear gap = {Text*Tc*th:.3f} K")
print(f"Tc with Z = 0: {TcZ*th:.3f} K; Tc with muC = 0: {Tc0*th:.3f} K")
print(f"Eliashberg Tc (muC = 0, wide band) = {TcE*th:.3f} K, ratio = {Tc0/TcE:.3f}")
print(f"Z(xi = kB*Tc) at Tc from Matsubara sum = {ZM:.4f}")
print(f"at T = Tc/2 = {Th*th:.3f} K: xi (J), Z, N0*Kph(xi,0), Delta (J)")
for x, z, kk, d in zip(xs, Zs, ks, Ds):
    print(f"  {x*E0:.3e}  {z:.4f}  {kk:.4f}  {d*E0:.4e}")
print(f"Delta(xi->0) = {Ds[0]*E0/qe*1e3:.4f} meV, Delta(0.1 hbar*Omega) = {Ds[1]*E0/qe*1e3:.4f} meV")
print(f"E at xi = 0.1 hbar*Omega: {np.hypot(0.1, Ds[1])*E0:.4e} J")
print(f"Delta changes sign at xi = {x0*E0:.3e} J ({x0:.2f} hbar*Omega)")
print("finished without a failed check")
```

Printed output:

```
3 sites, kT = 0.4 e0: Omega Fock = -2.05871767 e0, BdG = -2.05871767 e0
max deviation Fock vs BdG (Omega, n, chi) = 4.4e-16
ring: min interband distance = 3.105 e0, max|D12| = 0.0096 e0
ring: decoupling error of E = 2.40e-05 e0, power of D = 2.000
ring: error after second order = 2.2e-10 e0, error of diagonal chi = 1.3e-05
degenerate pair: xi = 0.02, D11 = 0.05, D22 = 0.01i, D12 = 0.03 e0
  E exact = 0.0256, 0.0674 e0; decoupled = 0.0224, 0.0539 e0
two levels: xi = 0.4, -0.9 e0, Om = 1.1 e0, kT = 0.5 e0
Phi/g^2 at D = 0.5, 0.3 e0: formula -0.761431, exact -0.761430 1/e0
K/g^2: formula -0.655627, exact -0.655627 1/e0
Z1/g^2: formula 0.469078, exact 0.469077 1/e0^2
Z2/g^2: formula 0.448463, exact 0.448463 1/e0^2
fixed N, vxc/g^2: formula 0.198815, exact 0.198814 1/e0
fixed N, Z1/g^2: formula 0.419769, exact 0.419768 1/e0^2
static pair scattering, exact K/W = 1.000000
power of D in the partial-linearization error = 3.009
example: Omega = 4.0e+13 rad/s, lambda = 0.8, muC = 0.2, W = 1.0e-18 J
hbar*Omega = 4.2183e-21 J, hbar*Omega/kB = 305.53 K, W/(hbar*Omega) = 237.1
N0*g^2 = 1.6873e-21 J
kT = 1e-04 hbar*Omega: Z(xi->0)/lambda = 1.9914
kT = 1e-04 hbar*Omega: Z(0.05 hbar*Omega)/lambda = 0.9482
Tc = 5.770 K, kB*Tc = 7.9662e-23 J
Tc from closing of the nonlinear gap = 5.771 K
Tc with Z = 0: 22.641 K; Tc with muC = 0: 15.988 K
Eliashberg Tc (muC = 0, wide band) = 26.665 K, ratio = 0.600
Z(xi = kB*Tc) at Tc from Matsubara sum = 1.4438
at T = Tc/2 = 2.885 K: xi (J), Z, N0*Kph(xi,0), Delta (J)
  3.983e-25  1.5786  -0.7704  1.3803e-22
  4.218e-22  0.7245  -0.7148  1.8993e-22
  4.218e-21  0.3967  -0.3962  1.1062e-22
  4.218e-20  0.0695  -0.0726  -4.3341e-23
  1.000e-18  0.0017  -0.0034  -9.1713e-23
Delta(xi->0) = 0.8615 meV, Delta(0.1 hbar*Omega) = 1.1854 meV
E at xi = 0.1 hbar*Omega: 4.6261e-22 J
Delta changes sign at xi = 1.932e-20 J (4.58 hbar*Omega)
finished without a failed check
```
